# Why a two-valley negative donor binds a spin triplet: a numerical check

```python
# RESULT UNDER TEST: a negative donor with two equivalent valleys, without
# intervalley exchange and valley-orbit coupling, binds a spin triplet exactly as
# strongly as the singlet; a one-valley centre (hydride) binds only the singlet.
# Effective units: Ha* = m*/eps^2 hartree, a* = eps/m* bohr.
# s = r1+r2, t = r2-r1, u = r12; B = E(neutral) - E(negative donor).
# Delta = splitting of the neutral level into valley states A (lower) and B (upper).
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import trapezoid, cumulative_trapezoid, simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize, minimize_scalar, brentq
from pyscf import gto

# ---------- rough inputs: shallow donor in silicon under (001) tension ----------
eps_r, mass, lattice_nm = 11.7, 0.30, 0.543
mass_t, mass_l = 0.19, 0.92
opposite_meV, perpendicular_meV, strain_meV = 1.5, 2.0, 150.0
core_nm = 0.2
hartree_meV = sc.physical_constants['Hartree energy in eV'][0] * 1e3
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
kB_meV = sc.k / sc.e * 1e3
Ha = hartree_meV * mass / eps_r**2
a_star = bohr_nm * eps_r / mass
print(f"inputs: eps {eps_r}, mass {mass} m0, lattice constant {lattice_nm} nm")
print(f"effective hartree {Ha:.2f} meV, effective bohr {a_star:.3f} nm")
print(f"neutral donor binding (isotropic mass) {Ha/2:.2f} meV")

# ---------- two-exponential trial function ----------
def trial_energy(a, b, sign):
    S = 8 * (a * b)**1.5 / (a + b)**3
    hab = S * (a * b - a - b) / 2
    J = a * b * (a*a + 3*a*b + b*b) / (a + b)**3
    K = 20 * a**3 * b**3 / (a + b)**5
    top = a*a/2 - a + b*b/2 - b + J + sign * (2 * S * hab + K)
    return top / (1 + sign * S * S)

def trial_by_quadrature(a, b, sign):
    r = np.linspace(1e-6, 90, 90001)
    shell = 4 * np.pi * r**2
    f, g = [np.sqrt(c**3 / np.pi) * np.exp(-c * r) for c in (a, b)]
    def one(p, q):
        kinetic = np.gradient(p, r) * np.gradient(q, r) / 2
        return trapezoid(shell * (kinetic - p * q / r), r)
    def coulomb(p, q):
        inside = cumulative_trapezoid(shell * q, r, initial=0) / r
        c = cumulative_trapezoid(shell * q / r, r, initial=0)
        return trapezoid(shell * p * (inside + c[-1] - c), r)
    S = trapezoid(shell * f * g, r)
    top = one(f, f) + one(g, g) + coulomb(f*f, g*g)
    top += sign * (2 * S * one(f, g) + coulomb(f*g, f*g))
    return top / (1 + sign * S * S)

for a, b in ((1.0, 0.28), (1.1, 0.5)):
    for sign in (1, -1):
        assert abs(trial_energy(a, b, sign) - trial_by_quadrature(a, b, sign)) < 2e-5
b = 0.28
S2 = 64 * b**3 / (1 + b)**6
delta = b*b * (1 - b + b*b + b**3) / (2 * (1 + b)**3)
gain = S2 * (0.5 - 5 * (1 + b) / 16)
for sign in (1, -1):
    short = (delta - sign * gain) / (1 + sign * S2)
    assert abs(short - 0.5 - trial_by_quadrature(1.0, b, sign)) < 2e-5
best = minimize(lambda p: trial_energy(p[0], p[1], 1), [1.0, 0.3],
                method='Nelder-Mead', options={'xatol': 1e-7, 'fatol': 1e-11})
minus = min(trial_energy(a, x * a, -1) for a in np.linspace(0.3, 1.6, 131)
            for x in np.linspace(0.005, 0.95, 190))
assert best.fun < -0.5 < minus
print(f"trial a=1, b={b}: S^2 {S2:.4f}, cost delta {delta:.5f}, "
      f"overlap term {gain:.5f} Ha*")
print(f"  energy plus {trial_energy(1, b, 1):.5f}, "
      f"minus {trial_energy(1, b, -1):.5f} Ha*")
print(f"best plus trial: a {best.x[0]:.4f}, b {best.x[1]:.4f} per a*, "
      f"energy {best.fun:.5f} Ha*")
print(f"lowest minus trial on the grid {minus:.6f} Ha* (threshold -0.5)")

# ---------- correlated symmetric envelope ----------
xi, wxi = np.polynomial.laguerre.laggauss(24)
xl, wl = np.polynomial.legendre.leggauss(12)
xl, wl = (xl + 1) / 2, wl / 2

def hylleraas(order, alpha):
    powers = np.array([(l, m, n) for l in range(order + 1)
                       for m in range(0, order + 1, 2) for n in range(order + 1)
                       if l + m + n <= order])
    L, M, N = [powers[:, k:k+1] for k in range(3)]
    s, y, x = [q.ravel() for q in np.meshgrid(xi / (2*alpha), xl, xl, indexing='ij')]
    u = s * y
    t = u * x
    w = np.einsum('i,j,k->ijk', wxi, wl, wl).ravel() * s * u / (2 * alpha)
    g = s**L * t**M * u**N
    gs = L * s**np.maximum(L-1, 0) * t**M * u**N - alpha * g
    gt = M * s**L * t**np.maximum(M-1, 0) * u**N
    gu = N * s**L * t**M * u**np.maximum(N-1, 0)
    vol = w * u * (s*s - t*t)
    S = (g * vol) @ g.T
    T = (gs * vol) @ gs.T + (gt * vol) @ gt.T + (gu * vol) @ gu.T
    X = (gu * w * s * (u*u - t*t)) @ gs.T + (gu * w * t * (s*s - u*u)) @ gt.T
    T = T + X + X.T
    V = (g * w * (s*s - t*t - 4*s*u)) @ g.T
    d = 1 / np.sqrt(np.diag(S))
    val, vec = np.linalg.eigh(S * np.outer(d, d))
    keep = val > 1e-11
    C = d[:, None] * vec[:, keep] / np.sqrt(val[keep])
    E, Y = np.linalg.eigh(C.T @ (T + V) @ C)
    c = C @ Y[:, 0]
    c = c / np.sqrt(c @ S @ c)
    dens = (c @ g)**2 * w
    info = dict(T=c @ T @ c, V=c @ V @ c, repulsion=np.sum(dens * (s*s - t*t)),
                r2=np.sum(dens * u * (s*s - t*t) * (s*s + t*t) / 4))
    return E[0], c, powers, info

opt = minimize_scalar(lambda q: hylleraas(6, q)[0], bounds=(0.4, 1.0),
                      method='bounded', options={'xatol': 1e-4})
alpha = opt.x
E_pair, coef, powers, info = hylleraas(6, alpha)
E_lower_order = hylleraas(5, alpha)[0]
assert -1e-8 < E_lower_order - E_pair < 1e-4
assert abs(2 * info['T'] + info['V']) < 2e-4
assert E_pair < best.fun
B = -0.5 - E_pair
r_rms = np.sqrt(info['r2'])
print(f"correlated pair energy {E_pair:.6f} Ha* "
      f"(one order lower: {E_lower_order:.6f})")
print(f"binding B {B:.5f} Ha* = {B*Ha:.3f} meV")
print(f"rms electron-donor distance {r_rms:.3f} a* = {r_rms*a_star:.2f} nm")

def envelope(s, t, u):
    return sum(c * s**p[0] * t**p[1] * u**p[2] for c, p in zip(coef, powers))

# h(u): probability density of the separation vector r12
def separation_density(u):
    s = u + xi[:, None] / (2 * alpha)
    t = u * xl[None, :]
    f = (s*s - t*t) * envelope(s, t, u)**2
    return np.exp(-2*alpha*u) * (wxi @ f @ wl) / (2*alpha) / (4*np.pi)

coarse = 35 * np.linspace(0, 1, 401)**2
spline = CubicSpline(coarse, [separation_density(q) for q in coarse])
fine = np.linspace(0, 35, 70001)
h = spline(fine)
assert abs(simpson(4*np.pi*fine**2*h, x=fine) - 1) < 1e-4
assert abs(simpson(4*np.pi*fine*h, x=fine) - info['repulsion']) < 1e-4
s_axis = xi / (2 * alpha)
contact_core = 2/np.pi * np.sum(wxi * s_axis**2
                                * envelope(s_axis, s_axis, s_axis)**2) / (2*alpha)
print(f"contact densities: electron-electron {h[0]:.5f}, "
      f"electron-donor {contact_core:.4f} per a*^3")

# ---------- intervalley exchange left out of the model ----------
def exchange(Q):
    return 4 * np.pi / Q * simpson(h * np.sin(Q * fine), x=fine)

zone = 2 * np.pi / lattice_nm
for label, Q_nm in (("direct", 1.70 * zone), ("umklapp", 0.30 * zone)):
    Q = Q_nm * a_star
    JQ, limit = exchange(Q), 4 * np.pi * h[0] / Q**2
    if label == "direct":
        assert abs(JQ / limit - 1) < 0.02
    print(f"exchange, {label} Q {Q_nm:.2f} /nm: {JQ*Ha*1e3:.2f} ueV "
          f"(contact formula {limit*Ha*1e3:.2f}), unscreened {JQ*Ha*eps_r*1e3:.1f} ueV")

# ---------- antisymmetrized diagonalization ----------
def make_atom(*exponents_by_l):
    shells = [[l, [float(e), 1.0]] for l, es in enumerate(exponents_by_l) for e in es]
    return gto.M(atom='H 0 0 0', basis={'H': shells}, charge=-1, spin=0, verbose=0)

def orthonormal(mol, h1):
    val, vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
    X = vec / np.sqrt(val)
    eri = mol.intor('int2e', aosym='s1').reshape((len(h1),) * 4)
    for _ in range(4):
        eri = np.tensordot(eri, X, axes=(0, 0))
    return X.T @ h1 @ X, eri

def pair_levels(h1, eri, sign, count):   # sign +1: spin singlet, -1: spin triplet
    n = len(h1)
    F = eri.transpose(0, 2, 1, 3).copy()
    F += np.einsum('pq,rs->prqs', h1, np.eye(n))
    F += np.einsum('pq,rs->prqs', np.eye(n), h1)
    i, j = np.triu_indices(n, 0 if sign > 0 else 1)
    I, J = i[:, None], j[:, None]
    A = F[I, J, i[None], j[None]] + sign * F[I, J, j[None], i[None]]
    scale = np.where(i == j, np.sqrt(0.5), 1.0)
    return eigh(A * np.outer(scale, scale), eigvals_only=True,
                subset_by_index=[0, count - 1])

def core_h(mol):
    return mol.intor('int1e_kin') + mol.intor('int1e_nuc')

def two_valleys(eri, strength):
    n = len(eri)
    big = np.zeros((2, n) * 4)
    for v in (0, 1):
        for w in (0, 1):
            big[v, :, v, :, w, :, w, :] = eri
        big[v, :, 1-v, :, 1-v, :, v, :] = strength * eri
    return big.reshape((2 * n,) * 4)

small = make_atom(0.02 * 3.0**np.arange(7), 0.04 * 3.8**np.arange(3))
h1, eri = orthonormal(small, core_h(small))
E1 = np.linalg.eigvalsh(h1)[0]
single, triple = [pair_levels(h1, eri, q, 5) for q in (1, -1)]
h2 = np.kron(np.eye(2), h1)
single2, triple2 = [pair_levels(h2, two_valleys(eri, 0), q, 8) for q in (1, -1)]
assert single[0] < E1 - 0.015 and triple[0] > E1
assert abs(single2[0] - triple2[0]) < 1e-9 and abs(single2[0] - single[0]) < 1e-9
n_s, n_t = [int(np.sum(q < E1 - 0.01)) for q in (single2, triple2)]
assert (n_s, n_t) == (3, 1)
print(f"small basis, one valley: singlet binding {E1-single[0]:.5f}, "
      f"triplet {E1-triple[0]:.5f} Ha*")
print(f"small basis, two valleys: singlet binding {E1-single2[0]:.5f}, "
      f"triplet {E1-triple2[0]:.5f} Ha*")
print(f"bound two-valley states: {n_s} with spin 0, {n_t} x 3 with spin 1, "
      f"total {n_s + 3*n_t}")
wide = make_atom(0.02/9 * 3.0**np.arange(9), 0.04/3.8**2 * 3.8**np.arange(5))
hw, ew = orthonormal(wide, core_h(wide))
excess_wide = pair_levels(hw, ew, -1, 1)[0] - np.linalg.eigvalsh(hw)[0]
assert 0 < excess_wide < 0.5 * (triple[0] - E1)
print(f"one-valley triplet above threshold: {triple[0]-E1:.5f}, "
      f"more diffuse basis {excess_wide:.5f} Ha*")
lam = 0.02   # toy exchange of Coulomb shape, to test the signs
s_x, t_x = [pair_levels(h2, two_valleys(eri, lam), q, 3) for q in (1, -1)]
assert abs(t_x[0] - pair_levels(h1, (1 - lam) * eri, 1, 1)[0]) < 1e-9
assert abs(s_x[2] - pair_levels(h1, (1 + lam) * eri, 1, 1)[0]) < 1e-9
assert abs(s_x[0] - single[0]) < 1e-9 and abs(s_x[1] - single[0]) < 1e-9

# ---------- valley-orbit coupling, solved in pairs of zero angular momentum ----------
mol = make_atom(0.008 * 2.5**np.arange(12), 0.015 * 2.6**np.arange(6),
                0.04 * 3.0**np.arange(4))
Sm, hm, n = mol.intor('int1e_ovlp'), core_h(mol), mol.nao_nr()
ls = [mol.bas_angular(k) for k in range(mol.nbas)]
offset = np.concatenate([[0], np.cumsum([2*l + 1 for l in ls])])
expo = np.concatenate([[mol.bas_exp(k)[0]] * (2*l + 1) for k, l in enumerate(ls)])
ang = np.concatenate([[l] * (2*l + 1) for l in ls])
total = expo[:, None] + expo[None, :]
well = Sm * (total / (total + (a_star / core_nm)**2))**(ang[:, None] + 1.5)
pairs = []
for p, lp in enumerate(ls):
    for q, lq in enumerate(ls):
        if lp == lq:
            block = np.zeros((n, n))
            m = np.arange(2*lp + 1)
            block[offset[p] + m, offset[q] + m] = 1 / np.sqrt(2*lp + 1)
            pairs.append(block)
pairs = np.array(pairs)
flat = pairs.reshape(len(pairs), -1)

def project(A1, A2):
    return flat @ (A1 @ pairs @ A2).reshape(len(pairs), -1).T

eri_ao = mol.intor('int2e', aosym='s1').reshape((n,) * 4)
H0 = project(hm, Sm) + project(Sm, hm)
H0 += flat @ eri_ao.transpose(0, 2, 1, 3).reshape(n*n, n*n) @ flat.T
S0, W1, W2 = project(Sm, Sm), project(well, Sm), project(Sm, well)

def ground(H, S):
    return eigh((H + H.T) / 2, S, eigvals_only=True, subset_by_index=[0, 0])[0]

def neutral_split(w):
    return ground(hm + w * well, Sm) - ground(hm - w * well, Sm)

def bindings(split):
    w = brentq(lambda q: neutral_split(q) - split, 0, 100) if split else 0.0
    threshold = ground(hm - w * well, Sm)
    return (threshold - ground(H0 - w * (W1 + W2), S0),
            threshold - ground(H0 - w * (W1 - W2), S0))

B_ci = bindings(0)[0]
assert abs(B_ci - B) < 1.5e-3 and ground(H0, S0) > E_pair
step = 5e-4
slope_s, slope_t = [(q - B_ci) / step for q in bindings(step)]
predicted = np.pi * contact_core - 0.5
assert abs(slope_t + 0.5) < 0.03 and abs(slope_s - predicted) < 0.01
print(f"configuration-interaction binding {B_ci:.5f} Ha* = {B_ci*Ha:.3f} meV")
print(f"binding slope with Delta: triplet {slope_t:.3f} (first order -0.5), "
      f"singlet {slope_s:.4f} (first order {predicted:.4f})")
six = -perpendicular_meV * np.ones((6, 6))
for k in range(3):
    six[2*k, 2*k+1] = six[2*k+1, 2*k] = -opposite_meV
np.fill_diagonal(six, [strain_meV] * 4 + [0, 0])
levels = np.linalg.eigvalsh(six)
gap = levels[1] - levels[0]
print(f"rough valley couplings: opposite {opposite_meV}, "
      f"perpendicular {perpendicular_meV}, strain splitting {strain_meV} meV")
print(f"Delta from two valleys {2*opposite_meV:.2f} meV, "
      f"with the four upper valleys {gap:.2f} meV")
print(f"first-order limit for a bound triplet: Delta = 2B = {2*B*Ha:.2f} meV")
print(f"core range {core_nm} nm; coupled solution (negative = not bound in this basis):")
previous = B_ci
for D in (1.0, 2.0, gap, 5.0, 8.0):
    bs, bt = bindings(D / Ha)
    assert bt < previous and bt < bs
    previous = bt
    print(f"  Delta {D:.2f} meV: singlet binding {bs*Ha:.3f}, triplet {bt*Ha:.3f} meV")

# ---------- common anisotropic mass ----------
def anisotropic_h(atom):
    grad = atom.intor('int1e_ipovlpip')
    assert np.allclose((grad[0] + grad[4] + grad[8]) / 2, atom.intor('int1e_kin'),
                       atol=1e-7)
    return (mass / mass_t * (grad[0] + grad[4]) / 2 + mass / mass_l * grad[8] / 2
            + atom.intor('int1e_nuc'))

ha, ea = orthonormal(mol, anisotropic_h(mol))
E1a = np.linalg.eigvalsh(ha)[0]
Ba = E1a - pair_levels(ha, ea, 1, 1)[0]
rich = make_atom(0.008 * 2.5**np.arange(12), [], 0.03 * 2.6**np.arange(7), [],
                 0.06 * 2.8**np.arange(5))
E1r = ground(anisotropic_h(rich), rich.intor('int1e_ovlp'))
assert Ba > 0 and -1e-4 < E1a - E1r < 0.05
print(f"anisotropic masses {mass_t}, {mass_l} m0: neutral binding {-E1a*Ha:.2f} meV "
      f"(richer basis {-E1r*Ha:.2f})")
print(f"  common anisotropic mass, pair binding in this basis (unconverged, too low): {Ba*Ha:.2f} meV")

# ---------- temperature and neighbours ----------
print(f"temperature with kT = B: {B*Ha/kB_meV:.1f} K; kT at 4.2 K: {4.2*kB_meV:.3f} meV")
print(f"donor density with spacing of two rms radii: "
      f"{(2*r_rms*a_star*1e-7)**-3:.2e} per cm3")
print("checks complete")
```

Printed output:

```
inputs: eps 11.7, mass 0.3 m0, lattice constant 0.543 nm
effective hartree 59.63 meV, effective bohr 2.064 nm
neutral donor binding (isotropic mass) 29.82 meV
trial a=1, b=0.28: S^2 0.3194, cost delta 0.01533, overlap term 0.03194 Ha*
  energy plus -0.51259, minus -0.43053 Ha*
best plus trial: a 1.0392, b 0.2832 per a*, energy -0.51330 Ha*
lowest minus trial on the grid -0.499986 Ha* (threshold -0.5)
correlated pair energy -0.527743 Ha* (one order lower: -0.527707)
binding B 0.02774 Ha* = 1.654 meV
rms electron-donor distance 3.440 a* = 7.10 nm
contact densities: electron-electron 0.00279, electron-donor 0.1644 per a*^3
exchange, direct Q 19.67 /nm: 1.27 ueV (contact formula 1.27), unscreened 14.8 ueV
exchange, umklapp Q 3.47 /nm: 41.31 ueV (contact formula 40.72), unscreened 483.3 ueV
small basis, one valley: singlet binding 0.02613, triplet -0.03720 Ha*
small basis, two valleys: singlet binding 0.02613, triplet 0.02613 Ha*
bound two-valley states: 3 with spin 0, 1 x 3 with spin 1, total 6
one-valley triplet above threshold: 0.03720, more diffuse basis 0.00315 Ha*
configuration-interaction binding 0.02740 Ha* = 1.634 meV
binding slope with Delta: triplet -0.499 (first order -0.5), singlet 0.0172 (first order 0.0164)
rough valley couplings: opposite 1.5, perpendicular 2.0, strain splitting 150.0 meV
Delta from two valleys 3.00 meV, with the four upper valleys 3.22 meV
first-order limit for a bound triplet: Delta = 2B = 3.31 meV
core range 0.2 nm; coupled solution (negative = not bound in this basis):
  Delta 1.00 meV: singlet binding 1.652, triplet 1.174 meV
  Delta 2.00 meV: singlet binding 1.673, triplet 0.795 meV
  Delta 3.22 meV: singlet binding 1.703, triplet 0.435 meV
  Delta 5.00 meV: singlet binding 1.754, triplet 0.082 meV
  Delta 8.00 meV: singlet binding 1.857, triplet -0.216 meV
anisotropic masses 0.19, 0.92 m0: neutral binding 29.00 meV (richer basis 29.58)
  common anisotropic mass, pair binding in this basis (unconverged, too low): 1.47 meV
temperature with kT = B: 19.2 K; kT at 4.2 K: 0.362 meV
donor density with spacing of two rms radii: 3.49e+17 per cm3
checks complete
```
